# Why the Lightest Transport Mass Need Not Maximize Ultrascaled Transistor Current

A band-structure calculation for an ultrathin semiconductor film returns effective masses, and the next decision is how to rank the candidate films or orientations for a short transistor. Ranking by transport mass alone favours the fastest electrons. Whether that also selects the largest ON current depends on the mass transverse to the current, the gate capacitance and the channel length. If those are left out of the calculation, the ranking can come out reversed.

## A counter-example

Take two double-gated channels with one parabolic subband, one valley and equal in-plane masses. Their masses are $0.05\,m_0$ and $0.20\,m_0$. The second is a rough value for In$_2$O$_3$, whose single, nearly isotropic conduction valley ties the two in-plane masses together. The first is hypothetical. Held fixed are:

- barrier width $L=10$ nm and temperature 300 K;
- gate swing and drain bias, $V_{DD}=V_D=0.6$ V;
- OFF current $J_{\rm off}=10$ nA/µm;
- capacitance-equivalent thickness 0.8 nm per gate, so both gates together give $C=8.63$ µF/cm².

Transport is ballistic. Energies are measured from the source Fermi level, $U$ is the top of the barrier, and the source band edge lies at $-0.4$ eV.

### Charge and current

Let $m_x$ be the transport mass and $m_y$ the transverse mass. At the barrier top, right-moving states are filled from the source and left-moving states from the drain. With two spins, the full density of states is $\sqrt{m_xm_y}/(\pi\hbar^2)$, and each direction owns half of it. Since $\int_0^\infty d\epsilon\,[1+e^{(U+\epsilon)/kT}]^{-1}=kT\ln(1+e^{-U/kT})$,

$$n=\frac{\sqrt{m_xm_y}\,kT}{2\pi\hbar^2}\left[\ln(1+e^{\eta})+\ln(1+e^{\eta-v})\right],\qquad \eta=-\frac{U}{kT},\quad v=\frac{qV_D}{kT}.$$

The source current per width is

$$J_S=\frac{2q}{(2\pi)^2}\int dk_y\int_{k_x>0}dk_x\,v_x\,\mathcal T(E)\,f(E+E_y),$$

where $E$ is the longitudinal energy including the potential. Because $v_x\,dk_x=dE/\hbar$, the transport mass drops out of this measure: a lighter carrier is faster but has fewer states per energy. For the transverse integral put $E_y=kTu$, so that $dk_y=\sqrt{2m_ykT}\,du/(2\hbar\sqrt u)$. The two signs of $k_y$ cancel the factor $1/2$:

$$\int dk_y\,f=\frac{\sqrt{2m_ykT}}{\hbar}\int_0^\infty\frac{u^{-1/2}du}{1+e^{u+E/kT}}=\frac{\sqrt{2\pi m_ykT}}{\hbar}F_{-1/2}\!\left(-\frac{E}{kT}\right).$$

Here $F_j(\xi)=\Gamma(j+1)^{-1}\int_0^\infty u^j du/(1+e^{u-\xi})$, and $\Gamma(1/2)=\sqrt\pi$. Subtracting the drain current gives

$$J=\frac{q\sqrt{2\pi m_ykT}}{2\pi^2\hbar^2}\int dE\,\mathcal T(E)\left[F_{-1/2}\!\left(\tfrac{-E}{kT}\right)-F_{-1/2}\!\left(\tfrac{-E-qV_D}{kT}\right)\right].\tag{1}$$

For a classical barrier $\mathcal T$ is a step at $U$. Since $dF_{1/2}/d\xi=F_{-1/2}$, the integral becomes $kT[F_{1/2}(\eta)-F_{1/2}(\eta-v)]$.

### Transmission

Model the barrier as $U(1-4x^2/L^2)$, which crosses the source Fermi level at $x=\pm L/2$. Equating its curvature to that of $U-\tfrac12m_x\omega^2x^2$ gives $\omega=\sqrt{8U/(m_xL^2)}$. With $y=x\sqrt{m_x\omega/\hbar}$ and $e=(E-U)/\hbar\omega$, the wave equation is $\psi''+(y^2+2e)\psi=0$.

Far to the right the local wavenumber is $y+e/y$, so the transmitted wave is $t\,y^{ie-1/2}e^{iy^2/2}$. Far to the left there is a unit incident wave $|y|^{-ie-1/2}e^{-iy^2/2}$ and a reflected wave $r|y|^{ie-1/2}e^{iy^2/2}$. Continue the solution from positive to negative $y$ through the upper half of the complex plane. The transmitted form first decays there and then becomes the dominant exponential, so its coefficient carries over to the reflected wave. With $y=|y|e^{i\pi}$,

$$r=t\,(e^{i\pi})^{ie-1/2}=-i\,t\,e^{-\pi e}.$$

Flux conservation, $|r|^2+|t|^2=1$, then gives

$$\mathcal T(E)=\frac{1}{1+e^{2\pi(U-E)/\hbar\omega}}.\tag{2}$$

The model truncates the supply at the source band edge and, when the barrier top lies below the Fermi level, treats the barrier classically.

### From OFF to ON

The OFF barrier $U_{\rm off}$ follows from $J(U_{\rm off})=J_{\rm off}$. Without added charge the gate would lower the barrier by $qV_{DD}$; the added electrons raise it again by $q^2\Delta n/C$. Thus

$$U_{\rm off}-U_{\rm on}=qV_{DD}-\frac{q^2}{C}(n_{\rm on}-n_{\rm off}).\tag{3}$$

The small charge of tunnelling electrons inside the barrier is neglected. Solving (1)–(3) gives:

| | $0.05\,m_0$ | $0.20\,m_0$ |
|---|---|---|
| $U_{\rm off}$ (eV) | 0.367 | 0.272 |
| $U_{\rm on}$ (eV) | −0.195 | −0.185 |
| $n_{\rm on}$ ($10^{12}$ cm⁻²) | 2.04 | 7.71 |
| injection velocity ($10^7$ cm/s) | 5.08 | 2.48 |
| $J_{\rm on}$ (µA/µm) | 1662 | 3063 |

The gate swing is accounted for as follows. In the light channel the barrier moves by $0.367+0.195=0.562$ eV, and the charge takes $qn/C=0.038$ V. In the heavier one the barrier moves by 0.457 eV and the charge takes 0.143 V. Both sums are 0.600 V.

Although the heavier channel spends more voltage on charge, the two Fermi levels end up almost equally far above the barrier, because the light channel started from a higher OFF barrier. The light electrons are $5.08/2.48=2.05$ times faster, but there are $7.71/2.04=3.78$ times fewer of them. The heavier channel therefore carries $3.78/2.05=1.84$ times the current.

If tunnelling is switched off, the currents are 3159 and 3270 µA/µm, nearly equal. Density of states alone barely separates this pair; tunnelling costs the light channel 47% of its classical current and the heavier one 6%.

## The correct general statement

Within this ballistic one-subband model, at fixed $J_{\rm off}$, $V_{DD}$, $V_D$ and $C$:

1. Without tunnelling and at fixed $m_y$, a lighter $m_x$ gives a larger ON current.
2. Without tunnelling but with $m_x=m_y=m$, there is an optimum. At zero temperature, fixed overdrive and current saturation it is $m_{\rm opt}=\pi\hbar^2C/q^2$.
3. With tunnelling through barrier (2), an optimum in $m_x$ exists even at fixed $m_y$, provided the device turns on at some mass.

A low density of states is thus not by itself an argument against a light transport mass. It becomes one when the transverse mass falls together with the transport mass and both lie below the optimum.

### Proof of the first part

For a classical barrier, (1) contains $m_y$ and $U$ but not $m_x$, so $U_{\rm off}$ is independent of $m_x$. Write $n=\sqrt{m_x}\,\nu(U)$, where $\nu$ decreases with $U$, and define

$$B(U,m_x)=qV_{DD}-(U_{\rm off}-U)-\frac{q^2\sqrt{m_x}}{C}\left[\nu(U)-\nu(U_{\rm off})\right].$$

The ON barrier is the root of $B=0$. $B$ increases with $U$, since both $U$ and $-\nu(U)$ do. For $U<U_{\rm off}$ the bracket is positive, so $B$ decreases with $m_x$. Raising $m_x$ therefore moves the root to higher $U$. The current falls with $U$, because

$$\frac{dJ}{dU}\propto-\left[F_{-1/2}(\eta)-F_{-1/2}(\eta-v)\right]<0.$$

Hence $J_{\rm on}$ decreases with $m_x$, at any temperature. For $m_y=0.20\,m_0$ in the example geometry, it falls from 5505 µA/µm at $m_x=0.02\,m_0$ to 1763 µA/µm at $m_x=1.00\,m_0$.

### Proof of the second part

At zero temperature let $\varepsilon=-U_{\rm on}>0$ be the filling above the barrier top, with $\varepsilon<qV_D$ so that the drain injects nothing. The density is $n=m\varepsilon/(2\pi\hbar^2)$. For large $\eta$, $F_{1/2}(\eta)\to\eta^{3/2}/\Gamma(5/2)=4\eta^{3/2}/(3\sqrt\pi)$, and (1) becomes

$$J=\frac{q\sqrt{2\pi mkT}}{2\pi^2\hbar^2}\,kT\,\frac{4}{3\sqrt\pi}\left(\frac{\varepsilon}{kT}\right)^{3/2}=\frac{2\sqrt2\,q}{3\pi^2\hbar^2}\sqrt m\,\varepsilon^{3/2}.$$

The temperature cancels. Let $V_{ov}=V_{DD}-U_{\rm off}/q$ be the overdrive. Neglecting the OFF charge, (3) reads

$$\varepsilon=qV_{ov}-\frac{q^2m\varepsilon}{2\pi\hbar^2C}
\quad\Rightarrow\quad
\varepsilon=\frac{qV_{ov}}{1+m/m_*},\qquad m_*=\frac{2\pi\hbar^2C}{q^2}.$$

At fixed $V_{ov}$, therefore, $J\propto\sqrt m\,(1+m/m_*)^{-3/2}$, and

$$\frac{d\ln J}{d\ln m}=\frac12-\frac32\,\frac{m/m_*}{1+m/m_*}.$$

This is positive for small $m$ and vanishes when $1+m/m_*=3m/m_*$, that is, at $m=m_*/2$. Beyond that it is negative, so the point is a maximum:

$$m_{\rm opt}=\frac{\pi\hbar^2C}{q^2}.\tag{4}$$

There the full quantum capacitance $q^2m/(\pi\hbar^2)$ equals $C$. Below the optimum, the gain in velocity does not repay the loss of states; above it, charging uses up too much of the overdrive. A larger gate capacitance moves the optimum to heavier mass.

For the example, (4) gives $0.129\,m_0$. A direct integration over the occupied half disc of momentum states, maximized over mass at 0.35 V overdrive, gives the same value.

At 300 K and fixed $J_{\rm off}$ the classical optimum is $0.112\,m_0$. The size of the shift can be estimated. In the Boltzmann limit $J_{\rm off}\propto\sqrt m\,e^{-U_{\rm off}/kT}$, so $U_{\rm off}$ contains $\tfrac12kT\ln m$ and a heavier channel loses overdrive. This adds $-\tfrac32\,kT/(2qV_{ov})$ to the logarithmic derivative. Without tunnelling, (1) gives $U_{\rm off}\approx0.25$ eV near the optimum, so $V_{ov}\approx0.35$ V. With $kT=25.85$ meV the extra term is about $-0.06$. Setting the sum to zero gives $m/m_*\approx0.42$, or about $0.11\,m_0$. Temperature alone acts weakly the other way: at 300 K with the overdrive held at 0.35 V the optimum is $0.133\,m_0$.

The maximum is broad. At $0.02\,m_0$ the injection velocity is 2.8 times that at the optimum, $10.5$ against $3.8\times10^7$ cm/s, yet the current is only 29% lower: 2440 against 3453 µA/µm.

### Proof of the third part

Hold $m_y$ fixed and consider the two extremes of $m_x$. The exponent in (2), with $\omega$ inserted, is

$$\frac{2\pi(U-E)}{\hbar\omega}=\frac{\pi L}{\sqrt2\,\hbar}\,\sqrt{m_xU}\left(1-\frac EU\right).$$

The Fermi functions confine the supply in (1) to a finite range of $E$. As $m_x\to0$, a fixed small $J_{\rm off}$ requires a fixed transmission over that range. Hence $m_xU_{\rm off}$ tends to a constant and $U_{\rm off}$ grows as $1/m_x$. The gate can lower the barrier by at most $qV_{DD}$, which becomes a vanishing fraction of it. The transmission then hardly changes between OFF and ON, and $J_{\rm on}\to J_{\rm off}$.

As $m_x\to\infty$, $\mathcal T$ becomes a step and $U_{\rm off}$ tends to its classical value. In (3) the added charge, $\sqrt{m_x}[\nu(U_{\rm on})-\nu(U_{\rm off})]$, cannot exceed $CV_{DD}/q$. The bracket must therefore vanish, so $U_{\rm on}\to U_{\rm off}$ and again $J_{\rm on}\to J_{\rm off}$.

If $J_{\rm on}$ exceeds $J_{\rm off}$ at some intermediate mass, continuity requires a maximum at finite, nonzero $m_x$. For $m_y=0.20\,m_0$ it lies at $0.107\,m_0$. With equal masses, where the density-of-states effect acts too, the optimum is $0.158\,m_0$.

## Where tunnelling takes over

In the OFF state the electrons near the barrier top follow a Boltzmann distribution. Relative to the classical current, tunnelling multiplies the leakage by

$$\frac1{kT}\int_{-\infty}^{\infty}\frac{e^{-(E-U)/kT}\,dE}{1+e^{-2\pi(E-U)/\hbar\omega}}
=a\int_{-\infty}^{\infty}\frac{e^{-as}\,ds}{1+e^{-s}},\qquad a=\frac{\hbar\omega}{2\pi kT},$$

with $s=2\pi(E-U)/\hbar\omega$. Call the last integral $I$; it converges for $0<a<1$. Close the contour along the line $s+2\pi i$, where the integrand is multiplied by $e^{-2\pi ia}$. The enclosed pole at $s=i\pi$ has residue $e^{-i\pi a}$. Thus $I(1-e^{-2\pi ia})=2\pi i\,e^{-i\pi a}$, so $I=\pi/\sin\pi a$. With $\theta=\pi a=\hbar\omega/(2kT)$ the factor is

$$\frac{\theta}{\sin\theta},\qquad\theta<\pi.$$

For $m=0.4\,m_0$ and $U=0.27$ eV it is 1.311, and the full Fermi integral (1) gives the same figure.

The divergence at $\theta=\pi$ is not a divergence of the current, because the supply stops growing exponentially below the Fermi level. It marks a change of mechanism. Well below the top, the leakage per energy varies as $\exp[(2\pi/\hbar\omega-1/kT)E]$. When $\hbar\omega<2\pi kT$ it is concentrated near the top; when $\hbar\omega>2\pi kT$ it moves down towards the Fermi level. Setting $\hbar\omega=2\pi kT$ gives

$$m_c=\frac{2\hbar^2U}{(\pi kTL)^2}.$$

With $U=0.272$ eV, the OFF barrier of the heavier channel, $m_c=0.063\,m_0$. Because $U_{\rm off}$ rises towards light mass at fixed $J_{\rm off}$, the self-consistent crossover is $0.071\,m_0$, at $U_{\rm off}=0.309$ eV. The $0.20\,m_0$ channel lies above it: its mean leakage energy is 0.263 eV, close to the barrier top, and its subthreshold swing is 63.6 mV/decade, against the thermal value $kT\ln10/q=59.5$ mV/decade. The $0.05\,m_0$ channel lies below it. Its mean leakage energy is 0.061 eV under a 0.367 eV barrier, and its swing is 135.3 mV/decade.

The dependence $m_c\propto L^{-2}$ at fixed $U$ explains why length matters. With the symmetric barrier, the equal-mass optimum moves from $0.121\,m_0$ at 20 nm, near the classical $0.112\,m_0$, to $0.158\,m_0$ at 10 nm and $0.279\,m_0$ at 6 nm. Drain bias thins the barrier and moves these optima to heavier masses.

## Beside a real device

The oxide mass of $0.20\,m_0$, a gap of 2.8 eV and a mobility of 50 cm²/Vs are rough values for In$_2$O$_3$. The 0.8 nm equivalent thickness on both gates is aggressive, and a 0.4 eV source filling at this mass means about $3\times10^{13}$ electrons per cm², which is heavy doping for a thin film. The 3063 µA/µm is a ballistic model current, and real devices break several of its assumptions. Each correction below is applied separately; currents are for 0.05 and $0.20\,m_0$, in µA/µm.

- **Drain bias** thins the far side of the barrier. Letting that side reach the drain Fermi level at $x=L/2$, and solving the wave equation in thin slices, raises $U_{\rm off}$ to 0.503 and 0.286 eV. With the ON state still treated classically, the currents become 494 and 2883. The light channel's ON barrier then lies only 0.08 eV below the Fermi level, so tunnelling matters in the ON state too; keeping the junction positions of the OFF state, the wave equation gives about 570 and 2860. The symmetric barrier thus overstates the light channel's current by a factor of about 3.
- **Scattering** is estimated with one relaxation time for both masses, about 5.7 fs, obtained from the rough oxide mobility. The backscattering length is $\lambda=\tfrac{\pi}{2}v_F\tau$, and the critical length $\ell=(L/2)\sqrt{\varepsilon/qV_D}$ is where the drain-side potential has dropped by $\varepsilon=-U_{\rm on}$, if it is taken as a parabola falling by $qV_D$ over $L/2$. With $t=\lambda/(\lambda+\ell)$, and with the charge and the injection velocity at the barrier top both taken as unchanged, the current is multiplied by $t/(2-t)$. This is a rough estimate, because backscattering alters both in a degenerate channel. The result is 1076 and 1466, so the advantage of the heavier channel shrinks from 1.84 to 1.36. This depends on the equal relaxation times and on the choice of $\ell$: if it is taken where the potential has dropped by $kT$ instead of $\varepsilon$, the ratio is about 1.6. If the scattering rate instead grows with the density of states, $\tau\propto1/m$, the light channel's time is four times longer and the same estimate gives about 1460 for both channels, and it is too rough to decide which one leads; with the $kT$ choice of $\ell$ it gives about 1580 and 2180, and the heavier channel still leads.
- **Source resistance** of 50 Ω µm, acting on the gate voltage alone, gives 1119 and 1886.
- **Operation at 358 K**, with $J_{\rm off}$ reset to 10 nA/µm, gives 1288 and 2351.

The order of the two channels survives each correction taken alone, provided the relaxation times are equal; with $\tau\propto1/m$ scattering alone can remove the heavier channel's lead, depending on the choice of $\ell$. The combination of the corrections was not computed. Smaller effects in the oxide channel are nonparabolicity, which in a rough estimate with adjusted masses changes its current to about 3000 µA/µm, and the second subband, about 0.63 eV higher in a 3 nm hard-wall film with a parabolic band, or roughly 0.5 eV with nonparabolicity. Imperfect gate control is not a small effect: for a 3 nm film with a rough relative permittivity of 9, a simple scale-length estimate gives a loss of 10% of the barrier movement, about 0.05 eV, while the filling above the barrier is only 0.185 eV. That estimate is optimistic: it simplifies the field in the film and, less importantly here, in the oxide. The scale length of the lowest two-dimensional mode raises the loss to about 15%, and for a physically thicker oxide of relative permittivity 20 and the same capacitance to nearly 40%. The effect of imperfect gate control on the current was not computed.

Band-to-band tunnelling sets a separate condition. The valence edge under the gate, $U_{\rm off}-E_g$, must stay below the drain Fermi level at $-qV_D$, in practice by a few $kT$, so the gap must exceed at least $U_{\rm off}+qV_D$. This minimum is 0.87 eV for the oxide channel, well below its rough gap. For the light channel it is 0.97 eV, or about 1.10 eV with the drain-thinned barrier. Both figures are lower bounds: when the gap is this small, the valence band weakens the decay of the wave inside the barrier, which raises $U_{\rm off}$ and with it the gap required. The correction is large. In a rough two-band estimate for $0.05\,m_0$, no barrier height reaches 10 nA/µm when the gap is 1.1 eV, and with the drain-thinned barrier a gap of 1.5 eV is still not enough. A light-mass material has to be checked with its own gap.

For screening films with one valley and one occupied subband, the quantities to extract from the band structure are therefore both in-plane masses of the confined film and its gap, to be used with the intended $L$, $C$ and $J_{\rm off}$. Where several valleys or subbands are occupied, their number, masses and energy spacings are needed too, because they change both the charge and the current. In a channel long enough to suppress tunnelling for every candidate, including the lightest, and at fixed transverse mass, the lightest transport mass remains the right choice within the ballistic model. The remaining values are in the numerical output.

## Numbers as computed

```
Inputs: L=10 nm, CET=0.8 nm/gate, T=300 K
Inputs: VDD=VD=0.6 V, Joff=10 nA/um
Source Fermi depth: 0.4 eV; kT: 25.85 meV
Total gate capacitance: 8.63 uF/cm2
Cold optimum, formula / numerical: 0.1290 / 0.1290 m0
300 K isotropic optimum, no tunnelling: 0.112 m0
300 K isotropic optimum, tunnelling: 0.158 m0
Optimum mx at my=0.20 m0, tunnelling: 0.107 m0
No tunnelling, my=0.20: J at mx=0.02 / 1.00 m0: 5505 / 1763 uA/um
No tunnelling, m=0.02 m0: J=2440 uA/um, v=10.54e7 cm/s
No tunnelling, optimum: J=3453 uA/um, v=3.77e7 cm/s
m=0.05 m0: J without / with tunnelling = 3159 / 1662 uA/um
m=0.10 m0: J without / with tunnelling = 3446 / 2920 uA/um
m=0.20 m0: J without / with tunnelling = 3270 / 3063 uA/um
m=0.40 m0: J without / with tunnelling = 2648 / 2570 uA/um
m=0.05: U_off=0.367 eV, U_on=-0.195 eV
m=0.05: n_on=2.04e12 cm-2, v_inj=5.08e7 cm/s
m=0.05: mean leakage energy=0.061 eV, below-top share=99.5 %
m=0.05: swing at OFF=135.3 mV/decade
m=0.20: U_off=0.272 eV, U_on=-0.185 eV
m=0.20: n_on=7.71e12 cm-2, v_inj=2.48e7 cm/s
m=0.20: mean leakage energy=0.263 eV, below-top share=56.9 %
m=0.20: swing at OFF=63.6 mV/decade
ON current ratio, 0.20 to 0.05 m0: 1.84
Crossover mass at In2O3-like U_off: 0.063 m0
Enhancement at m=0.4 m0, U=0.27 eV: full 1.311, formula 1.311
Isotropic optimum at L=6 nm: 0.279 m0
Isotropic optimum at L=8 nm: 0.194 m0
Isotropic optimum at L=10 nm: 0.158 m0
Isotropic optimum at L=15 nm: 0.129 m0
Isotropic optimum at L=20 nm: 0.121 m0
Neglected effects (currents listed for 0.05 / 0.20 m0):
Drain-thinned barrier: 494 / 2883 uA/um
Scattering, equal relaxation time: 1076 / 1466 uA/um
Source resistance 50 ohm um: 1119 / 1886 uA/um
Operation at 358 K: 1288 / 2351 uA/um
Drain-thinned U_off: 0.503 / 0.286 eV
Sliced-wave / parabola leakage: 0.917 / 1.005
Rough mobility: 50 cm2/Vs; time: 5.69 fs
Rough gap: 2.8 eV; nonparabolic J: 3000 uA/um
Subband spacing in 3 nm film: 0.627 eV
Rough relative permittivity: 9; gate-control loss: 9.9 %
Gap to exclude band-to-band tunnelling, 0.05 / 0.20 m0: 0.97 / 0.87 eV
```
